# Particle-in-cell ion energies in pulsed plasma doping with Boltzmann electrons: test program

```python
# Result under test: a 1D ion particle-in-cell model with Boltzmann electrons
# gives the impact-energy spectrum of a pulsed implant. An ion's energy is
# the potential drop plus the path integral of the potential's time change.
# N0: bulk density, TE: electron temperature in volts, V0: pulse voltage,
# M: ion mass, LENGTH: domain length, wafer at x=0, bulk potential zero.
# Internal units are SI; energies are stored in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg.lapack import dptsv

E = const.e
EPS = const.epsilon_0
N0, TE, V0 = 5e16, 3.0, 1000.0
M = 49 * const.atomic_mass
LENGTH = 12e-3
RISE, FLAT, FALL, TAIL = 0.1e-6, 2.0e-6, 0.1e-6, 0.3e-6
OMEGA = np.sqrt(E**2 * N0 / (EPS * M))
DEBYE = np.sqrt(EPS * TE / (E * N0))
SOUND = np.sqrt(E * TE / M)
FULL_SPEED = np.sqrt(2 * E * V0 / M)
S0 = np.sqrt(2 * EPS * V0 / (E * N0))
FLOATING = 0.5 * TE * np.log(M / (2 * np.pi * const.m_e))


def solve_poisson(ions, wall, guess, dx, history=None):
    """Newton solution; ions holds the density at interior nodes."""
    phi = guess.copy()
    phi[0], phi[-1] = wall, 0.0
    scale = E * dx**2 / EPS
    off = -np.ones(len(ions) - 1)
    for iteration in range(400):
        electrons = N0 * np.exp(phi[1:-1] / TE)
        residual = (phi[:-2] - 2 * phi[1:-1] + phi[2:]
                    + scale * (ions - electrons))
        diagonal = 2 + scale * electrons / TE
        _, _, delta, info = dptsv(diagonal, off, residual)
        assert info == 0
        delta = np.ravel(delta)
        phi[1:-1] += delta
        if history is not None:
            history.append(delta.max())
        if np.abs(delta).max() < 1e-6:
            return phi, iteration + 1
    raise AssertionError("Newton iteration did not converge")


def gather(values, cell, frac):
    return values[cell] * (1 - frac) + values[cell + 1] * frac


def run(voltage, duration, cells, per_cell, dt, frozen=False):
    """Push ions; return impact records and the history of the sheath edge."""
    dx = LENGTH / cells
    nodes = np.linspace(0, LENGTH, cells + 1)
    count = cells * per_cell
    start = (np.arange(count) + 0.5) * LENGTH / count
    x, v = start.copy(), np.zeros(count)
    label, work = np.arange(count), np.zeros(count)
    phi, _ = solve_poisson(np.full(cells - 1, N0), -voltage(0.0),
                           np.zeros(cells + 1), dx)
    phi_start = np.interp(start, nodes, phi)
    cell = (x / dx).astype(int)
    frac = x / dx - cell
    records, edges = [], []
    peak_field = 0.0
    for step in range(int(round(duration / dt))):
        field = np.zeros(cells + 1)
        field[1:-1] = (phi[:-2] - phi[2:]) / (2 * dx)
        field[0] = (3 * phi[0] - 4 * phi[1] + phi[2]) / (2 * dx)
        peak_field = max(peak_field, abs(field[0]))
        accel = E / M * gather(field, cell, frac)
        v += accel * dt * (0.5 if step == 0 else 1.0)
        x_new = x + v * dt
        hit = np.flatnonzero(x_new < 0)
        if hit.size:
            part = x[hit] / (x[hit] - x_new[hit])
            speed = v[hit] + accel[hit] * (part - 0.5) * dt
            ident = label[hit]
            records.append(np.array([
                0.5 * M * speed**2 / E, (step + part) * dt, start[ident],
                phi_start[ident] - phi[0] + work[hit]]))
            keep = np.flatnonzero(x_new >= 0)
            x_new, v, label = x_new[keep], v[keep], label[keep]
            work, cell, frac = work[keep], cell[keep], frac[keep]
        x = x_new
        new_cell = (x / dx).astype(int)
        new_frac = x / dx - new_cell
        if not frozen:
            density = np.bincount(new_cell, 1 - new_frac, cells + 1)
            density += np.bincount(new_cell + 1, new_frac, cells + 1)
            density *= N0 / per_cell
            new_phi, _ = solve_poisson(density[1:-1],
                                       -voltage((step + 1) * dt), phi, dx)
            change = new_phi - phi
            work += 0.5 * (gather(change, cell, frac)
                           + gather(change, new_cell, new_frac))
            phi = new_phi
        edges.append(np.interp(-5 * TE, phi, nodes))
        cell, frac = new_cell, new_frac
    energy, time, origin, balance = np.concatenate(records, axis=1)
    far = np.abs(v[x > LENGTH - 1e-3]).max()
    return dict(energy=energy, time=time, origin=origin, balance=balance,
                edges=np.array(edges), far=far, peak=peak_field,
                dose_each=N0 * LENGTH / count)


def matrix_thickness(voltage, cells):
    """Net positive charge of the Newton solution divided by e*N0."""
    dx = LENGTH / cells
    history = []
    phi, iterations = solve_poisson(np.full(cells - 1, N0), -voltage,
                                    np.zeros(cells + 1), dx, history)
    depleted = 1 - np.exp(phi / TE)
    total = dx * (depleted.sum() - 0.5 * (depleted[0] + depleted[-1]))
    return total, iterations, max(history)


def matrix_formula(voltage):
    bare = np.sqrt(2 * EPS * voltage / (E * N0))
    return bare * np.sqrt(1 - TE / voltage * (1 - np.exp(-voltage / TE)))


# Matrix sheath: nonlinear solution against the first integral
s_num, newton_count, largest_rise = matrix_thickness(V0, 1440)
s_eff = matrix_formula(V0)
s_low, _, _ = matrix_thickness(30.0, 1440)
assert abs(s_num / s_eff - 1) < 1e-4
assert abs(s_low / matrix_formula(30.0) - 1) < 1e-3
assert largest_rise < 1e-6  # iterates fall monotonically from zero

# Frozen potential: energy conservation, parabola and hit time
static = run(lambda t: V0, 3.2 / OMEGA, 360, 40, 0.5e-9, frozen=True)
static_error = np.abs(static["energy"] - static["balance"]).max()
depth = 1 - static["origin"] / s_eff
parabola_error = np.abs(static["energy"] - (V0 - TE) * (1 - depth**2)).max()
inner = depth > 0.2
time_error = np.abs(static["time"][inner]
                    - np.arccosh(1 / depth[inner]) / OMEGA).max()
assert static_error < 1.0
assert parabola_error < 3.0
assert time_error < 0.5e-9


def sheet_model(duration, dt):
    """Cold-electron limit: charge sheets and a voltage integral, no grid."""
    count = 6000
    h = 3 * S0 / count
    label = (np.arange(count) + 0.5) * h
    x, v = label.copy(), np.zeros(count)
    energies = []
    for step in range(int(round(duration / dt))):
        moment = np.cumsum(x) * h
        edge = np.interp(S0**2 / 2, moment, label + h / 2)
        accel = -OMEGA**2 * np.maximum(edge - label, 0)
        v += accel * dt * (0.5 if step == 0 else 1.0)
        x_new = x + v * dt
        hit = x_new < 0
        part = x[hit] / (x[hit] - x_new[hit])
        speed = v[hit] + accel[hit] * (part - 0.5) * dt
        energies.extend(0.5 * M * speed**2 / E)
        x, v, label = x_new[~hit], v[~hit], label[~hit]
    return N0 * h * len(energies), np.mean(energies)


early_time = 4 / OMEGA
early = run(lambda t: V0, early_time, 360, 40, 0.25e-9)
early_dose = early["dose_each"] * len(early["energy"])
early_mean = early["energy"].mean()
sheet_dose, sheet_mean = sheet_model(early_time, 0.25e-9)
assert abs(early_dose / sheet_dose - 1) < 0.04  # finite Debye length
assert abs(early_mean / sheet_mean - 1) < 0.04


# Full pulse and a run with twice the cell size and time step
def waveform(t):
    return np.interp(t, [0, RISE, RISE + FLAT, RISE + FLAT + FALL],
                     [FLOATING, V0, V0, FLOATING])


DURATION = RISE + FLAT + FALL + TAIL
DT = 0.5e-9
pulse = run(waveform, DURATION, 360, 40, DT)
coarse = run(waveform, DURATION, 180, 40, 2 * DT)
energy, arrival = pulse["energy"], pulse["time"]
dose = pulse["dose_each"] * len(energy)
coarse_dose = coarse["dose_each"] * len(coarse["energy"])
mean_energy, coarse_mean = energy.mean(), coarse["energy"].mean()
work_rms = np.sqrt(np.mean((energy - pulse["balance"])**2))
assert work_rms < 2.0
assert abs(coarse_dose / dose - 1) < 0.03
assert abs(coarse_mean / mean_energy - 1) < 0.02
assert pulse["far"] < 0.01 * SOUND
assert energy.max() < 1.005 * V0


# Late sheath: Bohm-entry sheath law joined to an isothermal rarefaction
def sheath_factor(voltage):
    y = np.sqrt(2 * voltage / TE)
    return np.sqrt(2) / 3 * np.sqrt(y - 2) * (y + 4)


full_integral = quad(lambda q: 1 / np.sqrt(
    2 * (np.sqrt(1 + 2 * q) - 2 + np.exp(-q))), 1, V0 / TE, limit=200)[0]
assert abs(full_integral / sheath_factor(V0) - 1) < 0.04

model_dt = 1e-9
model_time = RISE + model_dt * np.arange(int(round(FLAT / model_dt)) + 1)
model_s, model_flux = [], []
s = S0
for _ in model_time:
    flux = SOUND * EPS * TE / E * (sheath_factor(V0) / s)**2
    ratio = flux / (N0 * SOUND)
    edge_speed = SOUND * (ratio if ratio > 1 else 1 + np.log(ratio))
    model_s.append(s)
    model_flux.append(flux)
    s += edge_speed * model_dt
model_s, model_flux = np.array(model_s), np.array(model_flux)
window_start, window_end = RISE + FLAT - 0.5e-6, RISE + FLAT
late = (arrival > window_start) & (arrival < window_end)
late_flux = late.sum() * pulse["dose_each"] / (window_end - window_start)
hit_time = model_time + 3 * model_s / FULL_SPEED
predicted_flux = np.interp(np.linspace(window_start, window_end, 200),
                           hit_time, model_flux).mean()
assert abs(late_flux / predicted_flux - 1) < 0.15  # quasi-static sheath
assert late_flux < 0.7 * N0 * SOUND  # bulk density at the edge is excluded

# Energy deficit caused by the moving sheath
edge_time = DT * (np.arange(len(pulse["edges"])) + 1)
edge_end = np.interp(window_end, edge_time, pulse["edges"])
half_transit = 1.5 * edge_end / FULL_SPEED
chosen = ((edge_time > window_start - half_transit)
          & (edge_time < window_end - half_transit))
late_speed = np.polyfit(edge_time[chosen], pulse["edges"][chosen], 1)[0]
deficit = V0 - energy[late].mean()
predicted_deficit = (1.2 * V0 * late_speed / FULL_SPEED
                     + TE / 2 * (1 - (late_speed / SOUND)**2))
assert abs(deficit / predicted_deficit - 1) < 0.25  # leading-order estimate

# Rough scales for neglected effects, from typical inputs. The pre-pulse
# sheath thickness does not measure the effect on the dose: plasma is also
# depleted beyond that sheath, and holding the wafer at the floating voltage
# for two microseconds before the pulse lowers the dose by about a quarter.
PRESSURE_MTORR, GAS_T, CROSS = 5.0, 300.0, 5e-19
YIELD, GAP, OXIDE_EPS = 0.2, 0.1, 3.9
gas = PRESSURE_MTORR * 1e-3 * const.torr / (const.k * GAS_T)
free_path = 1 / (gas * CROSS)
collided = 1 - np.exp(-edge_end / free_path)
pre_sheath = DEBYE * sheath_factor(FLOATING)
refill = 2 * 0.6 * SOUND / GAP * (RISE + FLAT + FALL)
electron_time = np.sqrt(EPS * const.m_e / (N0 * E**2))
oxide_field = E * dose * (1 + YIELD) / (OXIDE_EPS * EPS)
secondary_charge = YIELD * np.sqrt(const.m_e / M)


def show(name, value, unit, digits=4):
    print(f"{name}: {value:.{digits}g} {unit}")


show("Bulk plasma density", N0 * 1e-6, "cm^-3")
show("Electron temperature", TE, "eV")
show("Pulse voltage", V0, "V")
show("Ion mass", M / const.atomic_mass, "u")
show("Floating voltage at bulk-density Bohm flux (magnitude)", FLOATING, "V")
print(f"Rise, flat top, fall, tail: {RISE*1e6:.1f}, {FLAT*1e6:.1f}, "
      f"{FALL*1e6:.1f}, {TAIL*1e6:.1f} us")
print(f"Domain, cell, time step: {LENGTH*1e3:.1f} mm, "
      f"{LENGTH/360*1e3:.4f} mm, {DT*1e9:.2f} ns")
show("Debye length", DEBYE * 1e3, "mm")
show("Inverse ion plasma frequency", 1e9 / OMEGA, "ns")
show("Ion sound speed", SOUND, "m/s")
show("Ion speed at full voltage", FULL_SPEED, "m/s")
show("Bare matrix thickness", S0 * 1e3, "mm", 6)
show("Matrix thickness, first integral", s_eff * 1e3, "mm", 6)
show("Matrix thickness, Newton solution", s_num * 1e3, "mm", 6)
show("Newton iterations from zero", newton_count, "iterations")
show("Static potential: largest energy error", static_error, "eV", 3)
show("Static parabola: largest energy error", parabola_error, "eV", 3)
show("Static hit time: largest error", time_error * 1e9, "ns", 3)
print(f"Early step test at {early_time*1e9:.1f} ns, dose PIC / sheets: "
      f"{early_dose*1e-4:.4g} / {sheet_dose*1e-4:.4g} cm^-2")
print(f"Early mean energy PIC / sheets: {early_mean:.1f} / "
      f"{sheet_mean:.1f} eV")
show("Pulse path-work identity, rms error", work_rms, "eV", 3)
show("Dose per pulse", dose * 1e-4, "ions/cm^2")
show("Dose per pulse, coarse run", coarse_dose * 1e-4, "ions/cm^2")
show("Mean impact energy", mean_energy, "eV")
show("Mean impact energy, coarse run", coarse_mean, "eV")
show("Largest impact energy", energy.max(), "eV")
show("Boron share of mean energy (11/49)", mean_energy * 11 / 49, "eV")
for low in range(0, 1000, 100):
    inside = (energy >= low) & (energy < (low + 100 if low < 900 else 1e9))
    name = f"{low}-{low+100} eV" if low < 900 else "900 eV and above"
    print(f"Dose share {name}: {100*inside.mean():.2f} %")
for name, mask in (("rise", arrival < RISE),
                   ("flat top", (arrival >= RISE) & (arrival < window_end)),
                   ("fall and tail", arrival >= window_end)):
    print(f"Arrivals in {name}: {100*mask.mean():.2f} % of dose, "
          f"mean {energy[mask].mean():.1f} eV")
show("Sheath edge at end of flat top", edge_end * 1e3, "mm")
print(f"Late flux PIC / model / n0*cs: {late_flux*1e-4:.4g} / "
      f"{predicted_flux*1e-4:.4g} / {N0*SOUND*1e-4:.4g} cm^-2 s^-1")
show("Late sheath-edge speed", late_speed, "m/s")
print(f"Late energy deficit PIC / estimate: {deficit:.2f} / "
      f"{predicted_deficit:.2f} eV")
show("Peak wafer field", pulse["peak"] * 1e-8, "MV/cm", 3)
print(f"Rough gas inputs: {PRESSURE_MTORR:.0f} mTorr, {GAS_T:.0f} K, "
      f"cross section {CROSS*1e4:.1e} cm^2")
print(f"Ion mean free path: {free_path*1e3:.1f} mm; "
      f"collided in late sheath: {100*collided:.0f} %")
print(f"Pre-pulse sheath / matrix thickness: {pre_sheath/S0:.3f} (ratio)")
print(f"Plasma refill in pulse, {GAP*100:.0f} cm gap: {100*refill:.1f} %")
print(f"Secondary yield {YIELD:.1f} (rough): current +{100*YIELD:.0f} %, "
      f"space charge {100*secondary_charge:.3f} % of ions")
print(f"Electron response / rise time: {electron_time/RISE:.2e} (ratio)")
print(f"Oxide field per pulse (relative permittivity {OXIDE_EPS:.1f}): "
      f"{oxide_field*1e-8:.3g} MV/cm")
show("Pulses for 1e15 ions/cm^2", 1e19 / dose, "pulses")
print("finished without a failed check")
```

Running it gives:

```
Bulk plasma density: 5e+10 cm^-3
Electron temperature: 3 eV
Pulse voltage: 1000 V
Ion mass: 49 u
Floating voltage at bulk-density Bohm flux (magnitude): 14.34 V
Rise, flat top, fall, tail: 0.1, 2.0, 0.1, 0.3 us
Domain, cell, time step: 12.0 mm, 0.0333 mm, 0.50 ns
Debye length: 0.05758 mm
Inverse ion plasma frequency: 23.69 ns
Ion sound speed: 2430 m/s
Ion speed at full voltage: 6.275e+04 m/s
Bare matrix thickness: 1.48679 mm
Matrix thickness, first integral: 1.48456 mm
Matrix thickness, Newton solution: 1.48456 mm
Newton iterations from zero: 13 iterations
Static potential: largest energy error: 0.293 eV
Static parabola: largest energy error: 0.282 eV
Static hit time: largest error: 0.025 ns
Early step test at 94.8 ns, dose PIC / sheets: 8.2e+09 / 8.17e+09 cm^-2
Early mean energy PIC / sheets: 587.3 / 586.8 eV
Pulse path-work identity, rms error: 0.0528 eV
Dose per pulse: 3.092e+10 ions/cm^2
Dose per pulse, coarse run: 3.099e+10 ions/cm^2
Mean impact energy: 809.6 eV
Mean impact energy, coarse run: 809.6 eV
Largest impact energy: 987.5 eV
Boron share of mean energy (11/49): 181.7 eV
Dose share 0-100 eV: 3.75 %
Dose share 100-200 eV: 3.26 %
Dose share 200-300 eV: 2.91 %
Dose share 300-400 eV: 2.71 %
Dose share 400-500 eV: 2.59 %
Dose share 500-600 eV: 2.47 %
Dose share 600-700 eV: 2.60 %
Dose share 700-800 eV: 3.92 %
Dose share 800-900 eV: 13.31 %
Dose share 900 eV and above: 62.48 %
Arrivals in rise: 17.11 % of dose, mean 300.9 eV
Arrivals in flat top: 79.50 % of dose, mean 930.0 eV
Arrivals in fall and tail: 3.38 % of dose, mean 553.7 eV
Sheath edge at end of flat top: 5.294 mm
Late flux PIC / model / n0*cs: 6.475e+15 / 6.49e+15 / 1.215e+16 cm^-2 s^-1
Late sheath-edge speed: 745.4 m/s
Late energy deficit PIC / estimate: 15.00 / 15.61 eV
Peak wafer field: 0.00812 MV/cm
Rough gas inputs: 5 mTorr, 300 K, cross section 5.0e-15 cm^2
Ion mean free path: 12.4 mm; collided in late sheath: 35 %
Pre-pulse sheath / matrix thickness: 0.135 (ratio)
Plasma refill in pulse, 10 cm gap: 6.4 %
Secondary yield 0.2 (rough): current +20 %, space charge 0.067 % of ions
Electron response / rise time: 7.93e-04 (ratio)
Oxide field per pulse (relative permittivity 3.9): 0.0172 MV/cm
Pulses for 1e15 ions/cm^2: 3.234e+04 pulses
finished without a failed check
```
